# Cahn's tanh formula for solute removal in cellular precipitation, part 2

In cellular precipitation a planar grain boundary sweeps at speed $v$ into a matrix of solute fraction $x_0$. It leaves matrix lamellae of width $S$ between plates of thickness $S_p$ and solute fraction $x_p>x_0$. We seek the removed fraction $P$ of the excess solute,

$$P=\frac{x_0-\bar x}{x_0-x_e},\qquad \bar x=\frac1S\int_{-S/2}^{S/2}x(y)\,dy .$$

Here $x(y,t)$ is the fraction in the deposited matrix, $y$ runs along the boundary from the lamella's midplane, $t$ is time, and $x=x_e$ at both lamella edges. Matrix, boundary and plates have $N$ sites per volume, and amounts are counted per unit length in the third direction.

The boundary has constant thickness $\delta$, diffusivity $D_b$ and solute fraction $x_b=s\,x$, with constant segregation ratio $s$. Volume diffusion is neglected in the model. The balance in the boundary is

$$\delta\frac{\partial x_b}{\partial t}=\delta D_b\frac{\partial^2x_b}{\partial y^2}+v\,(x_0-x).$$

With $z=y/S$ and

$$K=s\,\delta D_b,\qquad a=\frac{vS^2}{K},$$

the steady local removed fraction $u$ obeys $u''=a\,u$, and

$$u=\frac{x_0-x}{x_0-x_e}=\frac{\cosh(\sqrt a\,z)}{\cosh(\sqrt a/2)},\qquad
P=\int_{-1/2}^{1/2}u\,dz=\frac{2}{\sqrt a}\tanh\frac{\sqrt a}{2}.$$

For slow sweeping $P\approx1-a/12$; for fast sweeping $P\approx2/\sqrt a$. By Lemma 3, $P$ is also the probability that a solute atom entering the boundary at a random position across the lamella reaches a plate edge before it is deposited. A random walk with $a=4$ gave 0.7621, against 0.7616 from the formula.

The worked example uses $x_0=0.080$, $x_e=0.030$, $x_p=0.4138$, $S=200$ nm, $v=1$ nm/s, $\delta=0.5$ nm, $s=2$ and $D_b=10^4$ nm²/s, at temperature $T=473$ K. In $kT$, $k$ is Boltzmann's constant.

### Lemma 4: the thickness of the plates

**Lemma 4.** In a steady periodic stack,

$$S_p(x_p-x_0)=S\,P\,(x_0-x_e).$$

**Proof.** In one repeat distance the boundary consumes solute at the rate $Nvx_0(S+S_p)$ and deposits it at the rate $Nv(\bar xS+x_pS_p)$. In the steady state its own content is constant, so the two rates are equal. Collecting the terms with $S_p$ on one side gives $S_p(x_p-x_0)=S(x_0-\bar x)$, and the definition of $P$ completes the proof. $\square$

The lemma fixes the ratio $S_p/S$ once $P$ is known. It does not determine $S$ or $v$. These need further physics, such as the mobility of the boundary and the energy of the interfaces, and they enter here as given quantities.

### Lemma 5: the approach to the steady state

**Lemma 5.** With $S$ and $v$ fixed, deviations from the steady profile decay at rates no smaller than

$$\Gamma=\frac{\pi^2D_b}{S^2}+\frac{v}{s\delta}.$$

**Proof.** Let $h(y,t)$ be the deviation of $x$ from its steady form. Subtracting the steady balance from the time-dependent one, with $x_b=sx$, gives

$$s\delta\,\partial_th=s\delta D_b\,\partial_y^2h-vh,\qquad h(\pm S/2,t)=0 .$$

The functions $\sin[m\pi(z+\tfrac12)]$, $m=1,2,\dots$, vanish at both edges and form a complete set. On each of them $\partial_y^2$ acts as $-m^2\pi^2/S^2$. Division by $s\delta$ shows that mode $m$ decays at the rate $m^2\pi^2D_b/S^2+v/(s\delta)$. The smallest rate has $m=1$. $\square$

Since $\Gamma>v/(s\delta)$, the distance swept in one relaxation time obeys $v/\Gamma<s\delta$. For moderate segregation this is of the order of the boundary thickness. If the speed later changes slowly compared with $1/\Gamma$, at fixed $S$, the formula applies at each moment with the current speed. The fraction removed from the whole swept volume is then $\int vP\,dt/\int v\,dt$.

### Worked example

The example is modelled on Mg$_{17}$Al$_{12}$ plates growing in a magnesium–aluminium alloy near 473 K. The plate composition follows from the formula, $x_p=12/29=0.4138$. The others are round, illustrative values, not fitted to a measured alloy: $x_0=0.080$, $x_e=0.030$, $S=200$ nm, $v=1$ nm/s, $\delta=0.5$ nm, $s=2$ and $D_b=10^4$ nm²/s. Then

$$K=2\times0.5\times10^4=10^4\ \text{nm}^3/\text{s}=10^{-23}\ \text{m}^3/\text{s},\qquad
a=\frac{1\times200^2}{10^4}=4 ,$$

$$P=\frac22\tanh1=0.762,\qquad
\bar x=0.080-0.762\times0.050=0.042 .$$

About three quarters of the excess is removed. The composition left behind falls from 0.048 at the midplane to 0.043 at $y=50$ nm, 0.037 at $y=80$ nm and 0.030 at the edge. Lemma 4 gives the plate thickness

$$S_p=\frac{200\times0.762\times0.050}{0.4138-0.080}\approx22.8\ \text{nm}.$$

The relaxation time $1/\Gamma$ is 0.29 s, during which the boundary advances 0.29 nm. This is about an atomic spacing, so the transient leaves no appreciable layer of different composition.

With $S$, $K$ and the compositions fixed, the speed changes the result as follows.

| $v$ (nm/s) | $a$ | $P$ |
|---|---|---|
| 0.10 | 0.40 | 0.968 |
| 0.25 | 1.0 | 0.924 |
| 1.0 | 4.0 | 0.762 |
| 4.0 | 16 | 0.482 |
| 10 | 40 | 0.315 |

The slow limit $1-a/12$ gives 0.967 in the first row, and the fast limit $2/\sqrt a$ gives 0.316 in the last. Half the excess is removed at $a=14.7$, which here means $v=3.7$ nm/s. The table holds $x_e$ fixed. At the higher speeds the plates become thin and capillarity, treated below, raises $x_e$ appreciably; with the rough interface energy used there, the last row admits no steady plate thickness at $S=200$ nm.

### Remark: reading the formula backwards

If $P$, $S$ and $v$ are measured, the formula yields $a$, and then $K=vS^2/a$. It cannot separate $s$, $\delta$ and $D_b$. The accuracy depends on the regime. From $\ln P=\ln\tanh w-\ln w$ with $w=\sqrt a/2$,

$$\frac{d\ln P}{d\ln a}=\frac12\,\frac{d\ln P}{d\ln w}
=\frac12\left(\frac{w}{\sinh w\cosh w}-1\right)
=\frac12\left(\frac{\sqrt a}{\sinh\sqrt a}-1\right).$$

For large $a$ this tends to $-\tfrac12$, so a small relative error in $P$ is doubled in $a$. For small $a$ it tends to $-a/12$, and the error is magnified by $12/a$. When the lamella is drained to within the error of the measurement, the formula gives only a lower bound on $K$.

### Volume diffusion

Ahead of the boundary, a steady disturbance of the matrix composition that depends on the distance $\xi$ from it obeys $D_vc''+vc'=0$, where $D_v$ is the volume diffusivity. Its decaying part is $e^{-v\xi/D_v}$. With the rough value $D_v=0.01$ nm²/s the decay length $D_v/v$ is 0.01 nm, far below an atomic spacing. At this speed and diffusivity the matrix ahead cannot respond before it is consumed. The value of $D_v$ is assumed, and a larger one is quite possible for aluminium in magnesium at this temperature. With $D_v$ ten times larger and $v=0.1$ nm/s, the length would be 1 nm, several atomic spacings, and the neglect of volume diffusion ahead would need checking.

Behind the boundary there is more time. Let $f=1-u$ be the remaining fraction of the excess, and keep the lamella edges fixed in place at $x_e$. Just after deposition, $f''=-u''=-au=a(f-1)$, with $f(\pm\tfrac12)=0$. Expand $f$ in the even functions that vanish at the edges, $\cos q_nz$ with $q_n=(2n+1)\pi$ and $n=0,1,\dots$. The coefficients are $f_n=2\int f\cos q_nz\,dz$ over the lamella. Two integrations by parts, in which the edge terms vanish because $\cos(q_n/2)=0$ and $f(\pm\tfrac12)=0$, give

$$2\int f''\cos q_nz\,dz=-q_n^2f_n .$$

The coefficient of the constant 1 is $2\int\cos q_nz\,dz=4(-1)^n/q_n$. The equation for $f$ therefore becomes

$$-q_n^2f_n=a\left[f_n-\frac{4(-1)^n}{q_n}\right],\qquad
f_n=\frac{4a(-1)^n}{q_n(a+q_n^2)} .$$

The average of $\cos q_nz$ is $2(-1)^n/q_n$, and volume diffusion damps each term by $e^{-q_n^2D_vt/S^2}$. After a time $t$ the mean remaining fraction is

$$\bar f(t)=\sum_{n=0}^\infty\frac{8a}{q_n^2(a+q_n^2)}\,e^{-q_n^2D_vt/S^2},\qquad \bar f(0)=1-P .$$

In the example, $10^4$ s at temperature removes a further 0.007 of the excess, about 1 % of $P$. This depends on the rough value of $D_v$: one ten times larger would give 0.055, about 7 % of $P$.

### Capillarity

Thin plates cost interface energy, which raises the edge composition. A plate of thickness $S_p$ has two faces of energy $\gamma$ per area. The cost is $2\gamma/S_p$ per plate volume and $g_\gamma=2\gamma\Omega/S_p$ per atom, where $\Omega$ is the volume per atom. Assume that the matrix at the edge is in equilibrium with a plate of fixed composition carrying this full load. With chemical potentials $\mu_A$ of the solvent and $\mu_B$ of the solute,

$$(1-x_p)\,\mu_A+x_p\,\mu_B=g_p+g_\gamma ,$$

where $g_p$ is the free energy per atom of an unloaded plate. For a small change, the Gibbs–Duhem relation gives $d\mu_A=-x\,d\mu_B/(1-x)$, and

$$dg_\gamma=\left[x_p-\frac{(1-x_p)x}{1-x}\right]d\mu_B=\frac{x_p-x}{1-x}\,d\mu_B .$$

In an ideal solution $d\mu_B=kT\,d\ln x$. Holding the slowly varying prefactor at $x=x_e$ and integrating gives the loaded edge composition

$$x_e'\approx x_e\exp\left[\frac{2\gamma\Omega}{S_pkT}\,\frac{1-x_e}{x_p-x_e}\right].$$

With the rough values $\gamma=0.2$ J/m² and $\Omega=0.023$ nm³, the load $2\gamma/S_p$ is 17.5 MPa, and the edge composition rises from 0.030 to 0.035. At fixed $a$ the normalized fraction $P$ does not change, but the excess available for removal falls by about 10 %. This is a first estimate, since the plates would also become thinner. With their thickness adjusted to the smaller excess through Lemma 4, the fall is about 12 %. The value of $\Omega$ used here is that of the magnesium-rich matrix; with about 0.020 nm³ for the denser plate, the adjusted fall would be about 10 %.

### Supply across the plate front

The plate tip must receive solute over its whole thickness. Let $y'$ be the distance from its centre. In front of the plate the deposit has fraction $x_p$, so the steady balance is

$$\delta D_b\frac{d^2x_b}{dy'^2}=v(x_p-x_0).$$

The slope vanishes at the centre by symmetry. Integrating twice from there to $y'=S_p/2$ gives a rise of $v(x_p-x_0)S_p^2/(8\delta D_b)$ in $x_b$. Expressed as a matrix composition, through division by $s$, the edge lies above the centre by

$$\Delta x=\frac{v(x_p-x_0)S_p^2}{8K}=\frac{aP}{8}\,\frac{S_p}{S}\,(x_0-x_e),$$

where the last form uses Lemma 4 and $v/K=a/S^2$. The example gives $\Delta x=0.0022$, or 4 % of the excess. If local equilibrium holds at the centre of the plate tip, the edge is richer by this amount. The neglect is justified when $aPS_p/(8S)\ll1$. By Lemma 4 this ratio equals $\tfrac12\tanh^2(\sqrt a/2)\,(x_0-x_e)/(x_p-x_0)$. It grows with speed even though the plates become thinner, but with the compositions of the example it stays below 0.075.

### The model beside the real alloy

The segregation ratio and the boundary diffusivity used in the example are illustrative, not measured, and the result depends on them through $K$. If $K$ were four times larger, with everything else fixed, $a$ would be 1 and $P$ would be 0.92; if it were four times smaller, $a$ would be 16 and $P$ would be 0.48. Halving or doubling $S$ has the same two effects, because $a$ varies as $S^2$. These two cases do not bound the possible error in $K$. With $K$ thirty times larger, $P$ would be 0.99 and the lamella almost fully drained. Real cells have neither one spacing nor one speed, so a measured value is an average over such a range. Taking $x_e$ as the solubility of a large precipitate is also inexact. In the example, capillarity and the supply across the plate front together lower the absolute amount removed by about 15 %, with $P$ unchanged. This figure grows as the plates become thinner. With the plate thickness adjusted through Lemma 4, the fall is about 9 % at $v=0.1$ nm/s, 26 % with $S$ halved, and 29 % at $v=4$ nm/s or with $K$ four times smaller. Above about 6 nm/s (8 nm/s with $\Omega=0.020$ nm³), at the example's $S$, $K$ and $\gamma$, no steady plate thickness satisfies these conditions. Using the repeat distance of 223 nm in place of $S$ would give $P=0.72$ instead of 0.76. Boundary curvature, composition-dependent $D_b$ or $s$, and unequal atomic volumes are left out and have not been sized.

## Computed values

```
temperature T = 473 K
solute fraction ahead x0 = 0.080
solute fraction at plate edges x_e = 0.030
solute fraction in plates x_p = 0.4138
matrix lamella width S = 200 nm
boundary speed v = 1.00 nm/s
boundary thickness delta = 0.50 nm
segregation ratio s = 2.0
boundary diffusivity D_b = 1.0e+04 nm^2/s
product s*delta*D_b = 1.00e+04 nm^3/s
the same product = 1.00e-23 m^3/s
sweep parameter a = 4.000
removed fraction P, formula = 0.7616
removed fraction P, simulation = 0.7616
removed fraction P, random walk = 0.7621
mean solute fraction left in lamella = 0.0419
solute fraction left at y = 0 nm: 0.0476
solute fraction left at y = 50 nm: 0.0435
solute fraction left at y = 80 nm: 0.0367
plate thickness S_p = 22.82 nm
repeat distance S + S_p = 222.8 nm
v = 0.10 nm/s: a = 0.40, P = 0.9679
v = 0.25 nm/s: a = 1.00, P = 0.9242
v = 4.00 nm/s: a = 16.00, P = 0.4820
v = 10.00 nm/s: a = 40.00, P = 0.3151
v = 100.00 nm/s: a = 400.00, P = 0.1000
slow limit 1 - a/12 at v = 0.10 nm/s: 0.9667
fast limit 2/sqrt(a) at v = 10 nm/s: 0.3162
sweep parameter for P = 1/2: 14.669
speed for P = 1/2: 3.667 nm/s
relaxation time of boundary = 0.288 s
distance swept in that time = 0.288 nm
volume diffusivity D_v = 0.010 nm^2/s
volume diffusion length ahead D_v/v = 0.010 nm
time at temperature after passage = 1.0e+04 s
extra fraction removed by volume diffusion = 0.0069
interface energy gamma = 0.20 J/m^2
volume per atom = 0.023 nm^3
capillary load 2*gamma/S_p = 17.5 MPa
edge solute fraction with capillarity = 0.0351
the same from the exponential formula = 0.0351
excess with capillarity / without = 0.898
composition drop across half plate front = 0.00217
that drop / excess = 0.0434
P if repeat distance is used for S = 0.7230
```
